# Specific heat of glasses from tunnelling systems: temperature and measuring time: verification in Python

```python
"""Specific heat of tunnelling systems in a glass, tested from its definition.

Result under test: after a small temperature step held for a time t,
    C(T,t) = (pi^2/12) P k^2 T Lam,
    Lam = ln(4 A t (kT)^3) + Euler gamma + K.
P: density of systems per volume, energy and unit tunnelling exponent lam,
   for asymmetry Delta >= 0; Delta0 = Omega exp(-lam); E = hypot(Delta, Delta0).
A: rate constant in 1/tau = A Delta0^2 E coth(E/2kT).
K: mean of ln(x^3 coth(x/2)) with weight x^2 sech^2(x/2), x = E/kT.
Internal units: eV, nm, s, K.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq

k = sc.k / sc.e
hbar = sc.hbar / sc.e

# Round model parameters, rough regime of vitreous silica
P = 0.15                       # 1/(eV nm^3)
Omega = 0.010                  # eV
density_si = 2200.0            # kg/m^3
rho = density_si * 1e-27 / (sc.e * 1e18)      # eV s^2 / nm^5
# (number of branches, coupling in eV, sound speed in nm/s)
branches = [(1, 1.0, 5800e9), (2, 0.65, 3800e9)]
A = sum(n * g**2 / v**5 for n, g, v in branches) / (2*np.pi*rho*hbar**4)
T0, t0 = 0.1, 1.0              # reference temperature (K) and time (s)


# ---- Double well: two-state reduction and tunnelling exponent ----
def double_well(action, force=0.0):
    """Lowest levels for mass = well frequency = hbar = 1, sinc grid."""
    a2 = 1.5 * action
    x = np.linspace(-10, 10, 201)
    h = x[1] - x[0]
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2/6, (-1.0)**np.abs(d) / safe**2) / h**2
    pot = (x**2 - a2)**2 / (8*a2) + force*x
    levels, states = eigh(kin + np.diag(pot), subset_by_index=[0, 1])
    dipole = abs(np.sum(states[:, 0] * x * states[:, 1]))
    return levels[1] - levels[0], dipole


well_ratio = {}
for action in (8.0, 12.0):
    split, dipole = double_well(action)
    semiclassical = 2*np.sqrt(6*action/np.pi) * np.exp(-action)
    well_ratio[action] = split / semiclassical
    assert abs(well_ratio[action] - 1) < 1.5/action   # next order is 1/action
bias = 1.5 * split
biased_split, _ = double_well(12.0, bias / (2*dipole))
two_state_error = biased_split / np.hypot(bias, split) - 1
assert abs(two_state_error) < 1e-4


# ---- One-phonon rate: explicit sum over plane waves in a box ----
def rate_formula(delta0, E, T):
    return A * delta0**2 * E / np.tanh(E/(2*k*T))


def rate_plane_waves(delta, delta0, T):
    H = 0.5*np.array([[delta, -delta0], [-delta0, -delta]])
    levels, vec = np.linalg.eigh(H)
    E = levels[1] - levels[0]
    sz = vec[:, 0] @ np.diag([1.0, -1.0]) @ vec[:, 1]
    N = 30                     # wavelengths per box side
    m = np.arange(-36, 37)
    n2 = m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2
    norm = np.sqrt(n2[n2 > 0])
    width = E / N
    total = 0.0
    for number, g, v in branches:
        side = N * 2*np.pi*v*hbar/E
        q = 2*np.pi*norm/side
        w = v*q
        element2 = (g*sz*q)**2 * hbar/(2*rho*side**3*w)
        bose = 1/np.expm1(hbar*w/(k*T))
        line = np.exp(-0.5*((E-hbar*w)/width)**2)/(width*np.sqrt(2*np.pi))
        total += number * 2*np.pi/hbar * np.sum(element2*(2*bose+1)*line)
    return total, E


d_test, d0_test = 1.6*k*T0, 1.2*k*T0
rate_sum, E_test = rate_plane_waves(d_test, d0_test, T0)
rate_closed = rate_formula(d0_test, E_test, T0)
# finite line width shifts the sum by a few parts in a thousand
assert abs(rate_sum/rate_closed - 1) < 0.01


# ---- Heat capacity from the definition: sum over Delta and lam ----
def thermal_slope(E, T):
    h = 1e-3
    def energy(temp):
        return -0.5*E*np.tanh(E/(2*k*temp))
    return (energy(T*(1+h)) - energy(T*(1-h))) / (2*h*T)


def capacity_direct(T, t, lam_max=36.0, sharp=False, step=0.02):
    delta = np.linspace(0, 60*k*T, int(8/step)+1)[:, None]
    lam = np.linspace(0, lam_max, int(lam_max/step)+1)
    delta0 = Omega*np.exp(-lam)[None, :]
    E = np.hypot(delta, delta0)
    rate = rate_formula(delta0, E, T)
    taken = (rate*t > 1).astype(float) if sharp else -np.expm1(-rate*t)
    inner = trapezoid(thermal_slope(E, T)*taken, lam, axis=1)
    return P*trapezoid(inner, delta[:, 0])


def weight(x):
    return x**2 / (4*np.cosh(x/2)**2)


norm_x = quad(weight, 0, 80, limit=200)[0]
assert abs(norm_x - np.pi**2/6) < 1e-8
K = quad(lambda x: weight(x)*np.log(x**3/np.tanh(x/2)),
         0, 80, limit=200)[0] / norm_x
mean_log = quad(lambda x: weight(x)*np.log(x), 0, 80, limit=200)[0]/norm_x
mean_log_closed = float(mp.digamma(3) + mp.log(2)
                        + mp.zeta(2, 1, 1)/mp.zeta(2))
assert abs(mean_log - mean_log_closed) < 1e-7


def log_factor(T, t):
    return np.log(4*A*t*(k*T)**3) + np.euler_gamma + K


def capacity_formula(T, t):
    return np.pi**2/12 * P * k**2 * T * log_factor(T, t)


time_rows = []
for t in (1e-4, 1e-2, 1.0, 1e2, 1e4):
    direct, closed = capacity_direct(T0, t), capacity_formula(T0, t)
    # shortest time: the neglected term is of relative order tau_min/t
    assert abs(direct/closed - 1) < (1e-2 if t < 1e-3 else 2e-3)
    time_rows.append((t, direct, closed))

temperature_rows = []
for T in (0.05, 0.1, 0.2, 0.5):
    direct, closed = capacity_direct(T, t0), capacity_formula(T, t0)
    assert abs(direct/closed - 1) < 2e-3
    slope = np.log(capacity_direct(1.02*T, t0)/capacity_direct(0.98*T, t0))
    slope /= np.log(1.02/0.98)
    predicted = 1 + 3/log_factor(T, t0)
    assert abs(slope - predicted) < 2e-3
    temperature_rows.append((T, direct, slope, predicted))

C0 = capacity_direct(T0, t0)
Lam0 = log_factor(T0, t0)
grid_shift = capacity_direct(T0, t0, step=0.04)/C0 - 1
assert abs(grid_shift) < 1e-4
C_sharp = capacity_direct(T0, t0, sharp=True)
sharp_formula = capacity_formula(T0, t0)*(1 - np.euler_gamma/Lam0)
assert abs(C_sharp/sharp_formula - 1) < 2e-3

# ---- Controls on the causes of the two laws ----
narrow = np.log(Omega/1e-6)    # all tunnelling energies above 1e-6 eV
narrow_rise = (capacity_direct(T0, 100.0, narrow)
               / capacity_direct(T0, 1.0, narrow) - 1)
wide_rise = capacity_direct(T0, 100.0)/C0 - 1
assert abs(narrow_rise) < 1e-6 and wide_rise > 0.1
lam_axis = np.linspace(0, 36, 3601)
symmetric = [trapezoid(thermal_slope(Omega*np.exp(-lam_axis), T), lam_axis)/k
             for T in (0.1, 0.4)]
assert max(abs(s - np.log(2)) for s in symmetric) < 1e-4

D = 1e-11                      # smallest tunnelling energy, eV
C_saturated = capacity_direct(T0, np.inf, np.log(Omega/D))
closed = np.pi**2/6*P*k**2*T0*(np.log(2*k*T0/D) + mean_log)
assert abs(C_saturated/closed - 1) < 1e-3
E_typ = 2.4*k*T0
tau_longest = 1/rate_formula(D, E_typ, T0)
tau_shortest = 1/rate_formula(E_typ, E_typ, T0)

# ---- Heat pulse: phonon temperature drifts while systems absorb heat ----
nodes, gauss = np.polynomial.legendre.leggauss(400)
xg, wg = 30*(nodes+1), 30*gauss
tau_x = np.tanh(xg/2)/(A*(k*T0)**3*xg**3)


def temperature_transform(s):
    """Laplace transform of temperature rise per unit heat."""
    z = s*tau_x
    q = np.sqrt(1+z)
    active = (np.log(q+1) - 0.5*np.log(z))/q
    return 1/(s*P*k**2*T0*np.sum(wg*weight(xg)*active))


def inverse_laplace(F, t, M=24):
    r = 2*M/(5*t)
    total = 0.5*np.exp(r*t)*F(r + 0j).real
    for j in range(1, M):
        th = j*np.pi/M
        cot = 1/np.tan(th)
        s = r*th*(cot + 1j)
        turn = th + (th*cot-1)*cot
        total += (np.exp(t*s)*F(s)*(1+1j*turn)).real
    return r/M*total


pulse_excess = 1/(inverse_laplace(temperature_transform, t0)*C0) - 1
pulse_leading = np.pi**2/(6*Lam0**2)
# next term of the expansion is smaller by about 1.5/Lam0
assert abs(pulse_excess/pulse_leading - 1) < 0.25

# ---- Sizes of other neglected effects ----
inv_v3 = sum(n/v**3 for n, g, v in branches)


def capacity_phonon(T):
    return 2*np.pi**2/15*k*(k*T/hbar)**3*inv_v3


debye = quad(lambda x: x**4/(4*np.sinh(x/2)**2), 0, 80, limit=200)[0]
assert abs(debye/(2*np.pi**2) - 2*np.pi**2/15) < 1e-7
T_cross = brentq(lambda T: capacity_phonon(T)-capacity_formula(T, t0), 0.1, 20)
broadening = hbar/tau_shortest/E_typ
g_t, v_t = branches[1][1:]
interaction = P*g_t**2/(rho*v_t**2)*Lam0/2
delta0_slow = np.sqrt(np.tanh(E_typ/(2*k*T0))/(A*t0*E_typ))
lam_slow = np.log(Omega/delta0_slow)
barrier = 3*lam_slow/16*Omega  # illustrative quartic well: action lam, quantum Omega; its splitting exceeds delta0_slow
T_hop = barrier/(k*np.log(Omega*t0/(2*np.pi*hbar)))

U = 1e9                        # eV/(K nm^3) to eV/(K um^3)
print(f"P = {P} 1/(eV nm^3); Omega = {Omega*1e3:.1f} meV")
print(f"mass density = {density_si:.0f} kg/m^3")
for label, (n, g, v) in zip(("longitudinal", "transverse"), branches):
    print(f"{label}: branches {n}, coupling {g} eV, speed {v*1e-9:.0f} m/s")
print(f"rate constant A = {A:.4e} 1/(eV^3 s)")
print(f"kT at {T0} K = {k*T0:.4e} eV")
for action, ratio in well_ratio.items():
    print(f"well action {action:.0f}: splitting/semiclassical = {ratio:.4f}")
print(f"biased well, two-state relative error = {two_state_error:.1e}")
print(f"rate test: Delta = {d_test:.3e} eV, Delta0 = {d0_test:.3e} eV")
print(f"rate, plane-wave sum = {rate_sum:.4e} 1/s")
print(f"rate, formula = {rate_closed:.4e} 1/s")
print(f"K = {K:.5f}; mean ln x = {mean_log:.5f} (pure numbers)")
print(f"Lam at {T0} K, {t0:.0f} s = {Lam0:.3f}")
print(f"C at {T0} K in eV/(K um^3): time, direct sum, formula")
for t, direct, closed in time_rows:
    print(f"  t = {t:.0e} s: {direct*U:.4f}, {closed*U:.4f}")
per_decade = np.pi**2/12*P*k**2*T0*np.log(10)
print(f"rise per decade of time = {per_decade*U:.4f} eV/(K um^3)")
print(f"C at {t0:.0f} s in eV/(K um^3), exponent direct, exponent formula")
for T, direct, slope, predicted in temperature_rows:
    print(f"  T = {T:.2f} K: {direct*U:.4f}, {slope:.4f}, {predicted:.4f}")
C_mass = C0*sc.e*1e27/density_si
print(f"C at {T0} K, {t0:.0f} s = {C_mass:.3e} J/(kg K)")
print(f"relative shift on doubling grid step = {grid_shift:.1e}")
print(f"C with sharp cut tau < t = {C_sharp*U:.4f} eV/(K um^3)")
print(f"rise 1 s to 100 s, wide lam range = {100*wide_rise:.2f} %")
print(f"rise 1 s to 100 s, Delta0 > 1e-6 eV = {100*narrow_rise:.1e} %")
print(f"symmetric wells, C/(k density in lam) at 0.1 K = {symmetric[0]:.5f}")
print(f"symmetric wells, C/(k density in lam) at 0.4 K = {symmetric[1]:.5f}")
print(f"smallest Delta0 chosen = {D:.0e} eV")
print(f"saturated C at {T0} K = {C_saturated*U:.4f} eV/(K um^3)")
print(f"shortest tau at E = 2.4 kT, {T0} K = {tau_shortest:.3e} s")
print(f"longest tau at E = 2.4 kT, {T0} K = {tau_longest:.3e} s")
print(f"pulse experiment with phonon heat capacity left out, excess of apparent C = {100*pulse_excess:.3f} %")
print(f"pulse excess, leading formula = {100*pulse_leading:.3f} %")
print(f"phonon C / tunnelling C at {T0} K = {capacity_phonon(T0)/C0:.2e}")
print(f"phonon C equals tunnelling C (1 s) at T = {T_cross:.2f} K")
print(f"level width / E at E = 2.4 kT = {broadening:.1e}")
print(f"interaction between systems / kT, estimate = {interaction:.1e}")
print(f"slowest system of typical E active at 1 s: Delta0 = {delta0_slow:.2e} eV")
print(f"its lam = {lam_slow:.2f}; illustrative well with lam as action and Omega as quantum: barrier = {barrier*1e3:.1f} meV")
print(f"classical hopping over this illustrative barrier within 1 s sets in near {T_hop:.1f} K (estimate)")
print("PASS")
```

Output:

```
P = 0.15 1/(eV nm^3); Omega = 10.0 meV
mass density = 2200 kg/m^3
longitudinal: branches 1, coupling 1.0 eV, speed 5800 m/s
transverse: branches 2, coupling 0.65 eV, speed 3800 m/s
rate constant A = 7.5262e+19 1/(eV^3 s)
kT at 0.1 K = 8.6173e-06 eV
well action 8: splitting/semiclassical = 0.8634
well action 12: splitting/semiclassical = 0.9127
biased well, two-state relative error = -3.5e-09
rate test: Delta = 1.379e-05 eV, Delta0 = 1.034e-05 eV
rate, plane-wave sum = 1.8254e+05 1/s
rate, formula = 1.8212e+05 1/s
K = 3.33731; mean ln x = 1.04597 (pure numbers)
Lam at 0.1 K, 1 s = 16.083
C at 0.1 K in eV/(K um^3): time, direct sum, formula
  t = 1e-04 s: 0.6285, 0.6296
  t = 1e-02 s: 1.0515, 1.0515
  t = 1e+00 s: 1.4734, 1.4734
  t = 1e+02 s: 1.8953, 1.8953
  t = 1e+04 s: 2.3172, 2.3172
rise per decade of time = 0.2109 eV/(K um^3)
C at 1 s in eV/(K um^3), exponent direct, exponent formula
  T = 0.05 K: 0.6415, 1.2142, 1.2142
  T = 0.10 K: 1.4734, 1.1865, 1.1865
  T = 0.20 K: 3.3278, 1.1652, 1.1652
  T = 0.50 K: 9.5788, 1.1435, 1.1435
C at 0.1 K, 1 s = 1.073e-04 J/(kg K)
relative shift on doubling grid step = 5.6e-13
C with sharp cut tau < t = 1.4206 eV/(K um^3)
rise 1 s to 100 s, wide lam range = 28.63 %
rise 1 s to 100 s, Delta0 > 1e-6 eV = 0.0e+00 %
symmetric wells, C/(k density in lam) at 0.1 K = 0.69315
symmetric wells, C/(k density in lam) at 0.4 K = 0.69315
smallest Delta0 chosen = 1e-11 eV
saturated C at 0.1 K = 2.8227 eV/(K um^3)
shortest tau at E = 2.4 kT, 0.1 K = 1.252e-06 s
longest tau at E = 2.4 kT, 0.1 K = 5.356e+06 s
pulse experiment with phonon heat capacity left out, excess of apparent C = 0.695 %
pulse excess, leading formula = 0.636 %
phonon C / tunnelling C at 0.1 K = 7.18e-03
phonon C equals tunnelling C (1 s) at T = 1.44 K
level width / E at E = 2.4 kT = 2.5e-05
interaction between systems / kT, estimate = 2.6e-03
slowest system of typical E active at 1 s: Delta0 = 2.31e-08 eV
its lam = 12.98; illustrative well with lam as action and Omega as quantum: barrier = 24.3 meV
classical hopping over this illustrative barrier within 1 s sets in near 9.9 K (estimate)
PASS
```
